# Additive dose for an oxide-to-nitride polishing selectivity of 50: a program that tests the result

```python
# Result under test: an additive that blocks only nitride removal, with
# Langmuir adsorption and a nitride rate proportional to the open site
# fraction (one removal event needs one open site), gives the
# oxide-to-nitride selectivity
#     S(c) = S0 (1 + K c),   so   c_target = (S_target/S0 - 1)/K.
# S0: additive-free rate ratio; K: adsorption constant (L/mol);
# c: free additive concentration (mol/L); theta: covered site fraction.
# Rates are in nm/min. The strengths of the neglected effects are round
# illustrative assumptions, each examined separately.
from itertools import product
import numpy as np
from scipy.constants import N_A, R
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)

# Inputs of the worked example
oxide_rate = 300.0          # nm/min
nitride_rate = 60.0         # nm/min, without additive
K = 100.0                   # L/mol
target = 50.0
molar_mass = 120.0          # g/mol
overpolish = 30.0           # s
layer = 0.3                 # nm removed per site event

# Derived formulas
S0 = oxide_rate / nitride_rate
gain = target / S0
dose = (gain - 1) / K
theta = 1 - S0 / target
final_nitride = nitride_rate / (1 + K * dose)


def enumerated_open_fraction(c, sites=6):
    """Average open fraction from a sum over all site occupations."""
    weight_sum = open_sum = 0.0
    for occupation in product((0, 1), repeat=sites):
        n = sum(occupation)
        weight = (K * c) ** n
        weight_sum += weight
        open_sum += weight * (sites - n) / sites
    return open_sum / weight_sum


def enumerated_selectivity(c):
    return oxide_rate / (nitride_rate * enumerated_open_fraction(c))


def simulated_rate(bare_rate, constant, c, k_des=5.0, sweep_ratio=0.0,
                   leak=0.0, cycles=1_000_000):
    """Removal rate of sites that randomly open, close and lose layers."""
    events_per_s = bare_rate / 60 / layer
    open_time = rng.exponential(1 / (constant * k_des * c), cycles).sum()
    covered_time = rng.exponential(
        1 / (k_des * (1 + sweep_ratio)), cycles).sum()
    removed = rng.poisson(events_per_s * open_time)
    removed += rng.poisson(leak * events_per_s * covered_time)
    return removed * layer * 60 / (open_time + covered_time)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Dose from a root search on the enumerated lattice
root = brentq(lambda c: enumerated_selectivity(c) - target, 0.0, 1.0,
              xtol=1e-14)
assert close(root, dose, 1e-9)
assert close(1 - enumerated_open_fraction(root), theta, 1e-9)
assert close(enumerated_selectivity(1 / K), 2 * S0, 1e-12)

# Random site histories; 2 % is at least five standard errors
for k_des in (0.5, 5.0):
    sim = simulated_rate(nitride_rate, K, dose, k_des=k_des)
    assert close(sim, final_nitride, 0.02)
sim_selectivity = oxide_rate / sim

# Slip: leaving out the 1 overshoots the target by S0
slip_dose = gain / K
slip_selectivity = enumerated_selectivity(slip_dose)
assert close(slip_selectivity, target + S0, 1e-10)

# Sensitivities by finite differences
h = 1e-4
slope_c = (np.log(enumerated_selectivity(dose * np.exp(h)))
           - np.log(enumerated_selectivity(dose * np.exp(-h)))) / (2 * h)
assert close(slope_c, theta, 1e-6)


def root_for_ratio(ratio):
    return brentq(lambda c: ratio / enumerated_open_fraction(c) - target,
                  0.0, 1.0, xtol=1e-14)


slope_S0 = (np.log(root_for_ratio(S0 * np.exp(h)))
            - np.log(root_for_ratio(S0 * np.exp(-h)))) / (2 * h)
assert close(slope_S0, -1 / theta, 1e-5)

# Covered nitride still removed at a small fraction of the bare rate;
# this removal is assumed to leave the coverage unchanged
leak = 0.02
S_leak = S0 * (1 + K * dose) / (1 + leak * K * dose)
dose_leak = (gain - 1) / (K * (1 - leak * gain))
sim = oxide_rate / simulated_rate(nitride_rate, K, dose, leak=leak)
assert close(sim, S_leak, 0.02)
sim = oxide_rate / simulated_rate(nitride_rate, K, dose_leak, leak=leak)
assert close(sim, target, 0.02)
leak_limit = S0 / target
sim = oxide_rate / simulated_rate(nitride_rate, K, 1000 * dose,
                                  leak=leak_limit)
assert close(sim, S0 / leak_limit, 0.02)

# Weak adsorption on oxide
K_ox = 1.0
S_ox = S0 * (1 + K * dose) / (1 + K_ox * dose)
dose_ox = (gain - 1) / (K - gain * K_ox)
for c, expected in ((dose, S_ox), (dose_ox, target)):
    sim = (simulated_rate(oxide_rate, K_ox, c)
           / simulated_rate(nitride_rate, K, c))
    assert close(sim, expected, 0.025)

# Abrasion sweeps adsorbed molecules off
sweep = 0.2
S_sweep = S0 * (1 + K * dose / (1 + sweep))
dose_sweep = (gain - 1) * (1 + sweep) / K
for c, expected in ((dose, S_sweep), (dose_sweep, target)):
    sim = oxide_rate / simulated_rate(nitride_rate, K, c, sweep_ratio=sweep)
    assert close(sim, expected, 0.02)

# Warm pad with exothermic adsorption
T_cold, T_hot, enthalpy = 298.15, 318.15, -20e3     # K, K, J/mol
K_hot = K * np.exp(-enthalpy / R * (1 / T_hot - 1 / T_cold))
log_shift = quad(lambda T: enthalpy / (R * T**2), T_cold, T_hot)[0]
assert close(K_hot, K * np.exp(log_shift), 1e-9)
S_hot = S0 * (1 + K_hot * dose)
dose_hot = (gain - 1) / K_hot

# Mean-field repulsion between adsorbed molecules, in units of kT
g = 0.5
dose_rep = (gain - 1) * np.exp(g * theta) / K


def minimized_coverage(c):
    def grand_potential(x):
        return (x * np.log(x) + (1 - x) * np.log(1 - x)
                + g * x**2 / 2 - x * np.log(K * c))
    return minimize_scalar(grand_potential, bounds=(1e-6, 1 - 1e-6),
                           method="bounded", options={"xatol": 1e-10}).x


theta_rep = brentq(lambda x: x / (1 - x) - K * dose * np.exp(-g * x),
                   1e-9, 1 - 1e-9)
S_rep = S0 / (1 - theta_rep)
assert abs(minimized_coverage(dose_rep) - theta) < 1e-6
assert abs(minimized_coverage(dose) - theta_rep) < 1e-6

# Additive taken up by abrasive (full cover) and by an all-nitride wafer
# that starts bare; the wafer takes up its share once, as coverage builds
solids, specific_area, site_density = 10.0, 30.0, 2e18  # g/L, m2/g, 1/m2
gap = 30e-6                                             # m, slurry film
uptake_abrasive = solids * specific_area * site_density / N_A   # mol/L
uptake_wafer = site_density * theta / N_A / gap / 1000          # mol/L
total_dose = dose + uptake_abrasive + uptake_wafer

print(f"Oxide rate: {oxide_rate:.0f} nm/min")
print(f"Nitride rate, no additive: {nitride_rate:.0f} nm/min")
print(f"Adsorption constant K: {K:.0f} L/mol")
print(f"Starting selectivity S0: {S0:.2f}")
print(f"Target selectivity: {target:.0f}; required gain: {gain:.2f}")
print(f"Required K*c: {K * dose:.2f}")
print(f"Required free concentration: {dose * 1e3:.1f} mmol/L")
print(f"Molar mass: {molar_mass:.0f} g/mol")
print(f"Same dose by mass: {dose * molar_mass:.1f} g/L")
print(f"Nitride coverage: {theta:.3f}")
print(f"Nitride rate with additive: {final_nitride:.2f} nm/min")
print(f"Simulated selectivity at this dose: {sim_selectivity:.1f}")
print(f"Overpolish time: {overpolish:.0f} s")
print(f"Nitride loss, no additive: {nitride_rate*overpolish/60:.1f} nm")
print(f"Nitride loss, steady coverage: {final_nitride*overpolish/60:.1f} nm")
for c in (0.0, 1 / K, 0.05, dose, 0.2):
    print(f"Selectivity at {c*1e3:.0f} mmol/L: "
          f"{enumerated_selectivity(c):.1f}")
print(f"Slip (1 left out): dose {slip_dose*1e3:.1f} mmol/L, "
      f"selectivity {slip_selectivity:.1f}")
print(f"d ln S / d ln c at the dose: {slope_c:.3f}")
print(f"d ln c / d ln S0 at fixed target: {slope_S0:.3f}")
print("Neglected effects, one at a time (assumed strengths):")
print(f"Leak fraction: {leak:.2f}; must stay below: {leak_limit:.2f}")
print(f"Selectivity ceiling with this leak: {S0 / leak:.0f}")
print(f"Oxide adsorption constant: {K_ox:.1f} L/mol")
print(f"Oxide rate with that adsorption: "
      f"{oxide_rate / (1 + K_ox * dose):.1f} nm/min")
print(f"Sweep-off rate / desorption rate: {sweep:.2f}")
print(f"Pad warming: {T_cold:.2f} K to {T_hot:.2f} K")
print(f"Adsorption enthalpy: {enthalpy / 1e3:.0f} kJ/mol")
print(f"K on the warm pad: {K_hot:.1f} L/mol")
print(f"Repulsion g: {g:.2f} kT; coverage at old dose: {theta_rep:.3f}")
for name, selectivity, new_dose in (
        ("leak", S_leak, dose_leak), ("oxide adsorption", S_ox, dose_ox),
        ("sweep-off", S_sweep, dose_sweep), ("warm pad", S_hot, dose_hot),
        ("repulsion", S_rep, dose_rep)):
    print(f"With {name}: selectivity {selectivity:.1f} at old dose; "
          f"corrected dose {new_dose * 1e3:.1f} mmol/L")
print(f"Abrasive: {solids:.0f} g/L, {specific_area:.0f} m2/g, "
      f"{site_density * 1e-18:.0f} sites/nm2")
print(f"Uptake by abrasive: {uptake_abrasive * 1e3:.2f} mmol/L")
print(f"Uptake by wafer ({gap * 1e6:.0f} um slurry film): "
      f"{uptake_wafer * 1e3:.2f} mmol/L")
print(f"Total for one slurry film on a bare wafer: {total_dose * 1e3:.1f} mmol/L")
print("verified")
```

Running it gives:

```
Oxide rate: 300 nm/min
Nitride rate, no additive: 60 nm/min
Adsorption constant K: 100 L/mol
Starting selectivity S0: 5.00
Target selectivity: 50; required gain: 10.00
Required K*c: 9.00
Required free concentration: 90.0 mmol/L
Molar mass: 120 g/mol
Same dose by mass: 10.8 g/L
Nitride coverage: 0.900
Nitride rate with additive: 6.00 nm/min
Simulated selectivity at this dose: 50.1
Overpolish time: 30 s
Nitride loss, no additive: 30.0 nm
Nitride loss, steady coverage: 3.0 nm
Selectivity at 0 mmol/L: 5.0
Selectivity at 10 mmol/L: 10.0
Selectivity at 50 mmol/L: 30.0
Selectivity at 90 mmol/L: 50.0
Selectivity at 200 mmol/L: 105.0
Slip (1 left out): dose 100.0 mmol/L, selectivity 55.0
d ln S / d ln c at the dose: 0.900
d ln c / d ln S0 at fixed target: -1.111
Neglected effects, one at a time (assumed strengths):
Leak fraction: 0.02; must stay below: 0.10
Selectivity ceiling with this leak: 250
Oxide adsorption constant: 1.0 L/mol
Oxide rate with that adsorption: 275.2 nm/min
Sweep-off rate / desorption rate: 0.20
Pad warming: 298.15 K to 318.15 K
Adsorption enthalpy: -20 kJ/mol
K on the warm pad: 60.2 L/mol
Repulsion g: 0.50 kT; coverage at old dose: 0.854
With leak: selectivity 42.4 at old dose; corrected dose 112.5 mmol/L
With oxide adsorption: selectivity 45.9 at old dose; corrected dose 100.0 mmol/L
With sweep-off: selectivity 42.5 at old dose; corrected dose 108.0 mmol/L
With warm pad: selectivity 32.1 at old dose; corrected dose 149.5 mmol/L
With repulsion: selectivity 34.4 at old dose; corrected dose 141.1 mmol/L
Abrasive: 10 g/L, 30 m2/g, 2 sites/nm2
Uptake by abrasive: 1.00 mmol/L
Uptake by wafer (30 um slurry film): 0.10 mmol/L
Total for one slurry film on a bare wafer: 91.1 mmol/L
verified
```
